# Density dependence alone does not identify remote phonons in high-k channels: test program

```python
"""Can frozen Coulomb disorder imitate remote phonons in a high-k gate stack?
Result under test: classical phonon and random-dipole potential spectra obey
 W_ph/W_dip = 3 kT (eps0-epsinf)/(4 pi D) * (Omega/omega_TO)^2,
D = dipole concentration * moment^2, Omega = screened mode frequency.
Momentum-loss rates then compare phonons, dipoles and an interface charge sheet.
Hartree atomic units inside; q = wavevector, n = sheet density, T = kT,
G = electron-sheet interaction, P = its potential at the oxide/high-k interface,
chi = positive electron density response. Material parameters are rough values.
"""
from collections import namedtuple
import numpy as np
from scipy import constants as sc
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import ai_zeros

pi = np.pi
A0 = sc.physical_constants["Bohr radius"][0]
HA = sc.physical_constants["Hartree energy"][0]
NM = 1e-9 / A0
MEV = 1e-3 * sc.e / HA
KELVIN = sc.k / HA
CM2 = (A0 * 100) ** 2               # converts cm^-2 to a0^-2
MOB = sc.e * A0**2 / sc.hbar * 1e4  # mobility unit in cm2/Vs
FIELD = HA / (sc.e * A0) * 1e-8     # field unit in MV/cm
MASS, MZ, DEG = 0.19, 0.916, 4
ES, EOX = 11.7, 3.9
Stack = namedtuple("Stack", "t L z0")
Mode = namedtuple("Mode", "e0 einf w")
Gas = namedtuple("Gas", "n T mu")
stack = Stack(1.0 * NM, 3.0 * NM, 1.6 * NM)
soft = Mode(22.0, 6.5, 12.0 * MEV)
hard = Mode(6.5, 5.0, 48.0 * MEV)
DAMP = 1.0 * MEV
NDEP = 1e12 * CM2


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


Q, QW = gauss(0, 0.2, 80)
PX, PW = gauss(0, 1, 80)

# Fermi function integrated over the momentum component normal to q
xx = np.linspace(-15, 60, 1501)
yy, yw = gauss(0, 9, 200)
LOGH = CubicSpline(xx, np.log((yw / (np.exp(yy**2 + xx[:, None]) + 1)).sum(1)))
DLOGH = LOGH.derivative()


def make_gas(n, T):
    return Gas(n, T, T * np.log(np.expm1(2 * pi * n / (DEG * MASS * T))))


def line_fermi(e, gas):
    x = np.clip((e - gas.mu) / gas.T, -15, 60)
    return 2 * np.sqrt(2 * MASS * gas.T) * np.exp(LOGH(x))


def im_chi(q, w, gas):
    low = (MASS * w / q - q / 2) ** 2 / (2 * MASS)
    high = (MASS * w / q + q / 2) ** 2 / (2 * MASS)
    return DEG * MASS / (4 * pi * q) * (line_fermi(low, gas) - line_fermi(high, gas))


def chi_slope(q, gas):
    """Zero-frequency limit of Im chi / omega."""
    e = q**2 / (8 * MASS)
    x = np.clip((e - gas.mu) / gas.T, -15, 60)
    return -DEG * MASS / (4 * pi * q) * line_fermi(e, gas) * DLOGH(x) / gas.T


def chi_average(q, w, gas):
    """Thermal average of the zero-temperature complex response."""
    q, w = np.broadcast_arrays(np.asarray(q, float), np.asarray(w, float))
    p0 = 1 / (1 + np.exp(gas.mu / gas.T))
    p = p0 + (1 - p0) * PX
    kf = np.sqrt(2 * MASS * np.maximum(gas.mu + gas.T * np.log(p / (1 - p)), 0))
    a = (MASS * w / q)[..., None] + 1e-14j
    h = (q / 2)[..., None]

    def root(x):
        return np.sqrt(x - kf) * np.sqrt(x + kf)
    total = ((1 - p0) * PW * (2 * h + root(a - h) - root(a + h))).sum(-1)
    return DEG * MASS / (2 * pi * q) * total


def green(q, eps, s):
    eh, th = eps / np.tanh(q * s.L), np.tanh(q * s.t)
    up = EOX * (eh + EOX * th) / (EOX + eh * th)
    return 2 * pi / (ES * q) * (1 + (ES - up) / (ES + up) * np.exp(-2 * q * s.z0))


def lower_eps(q, s):
    th = np.tanh(q * s.t)
    return EOX * (ES + EOX * th) / (EOX + ES * th)


def edge_potential(q, eps, s):
    th = np.tanh(q * s.t)
    k = 4 * pi * np.exp(-q * s.z0) * EOX / (q * np.cosh(q * s.t) * (EOX + ES * th))
    return k / (eps / np.tanh(q * s.L) + lower_eps(q, s))


def spectra(q, gas, s=stack, mode=soft):
    """Charge and dipole spectra per unit strength, phonon static weight, Omega."""
    resp = chi_average(q, 0.0, gas).real
    g0, gi = green(q, mode.e0, s), green(q, mode.einf, s)
    c, eb = 1 / np.tanh(q * s.L), lower_eps(q, s)
    charge = (edge_potential(q, mode.e0, s) / (1 + g0 * resp)) ** 2
    weight = gi / (1 + gi * resp) - g0 / (1 + g0 * resp)
    ratio = (mode.e0 * c + eb) / (mode.einf * c + eb)
    ratio = ratio * (1 + g0 * resp) / (1 + gi * resp)
    return charge, q * c * charge / 3, weight, mode.w * np.sqrt(ratio)


def static_rate(W, gas):
    return (QW * Q**3 * W * chi_slope(Q, gas)).sum() / (4 * pi * gas.n * MASS)


def sharp_rate(B, omega, gas):
    f = Q**3 * B * im_chi(Q, omega, gas) / np.sinh(omega / (2 * gas.T)) ** 2
    return (QW * f).sum() / (8 * pi * gas.n * MASS * gas.T)


def phonon_static_screen(gas, s=stack, mode=soft):
    _, _, weight, omega = spectra(Q, gas, s, mode)
    return sharp_rate(omega * weight / 2, omega, gas)


def phonon_dynamic(gas, damp=DAMP, step=0.2 * MEV, static=False):
    w = np.arange(step / 2, 80 * MEV, step)
    eps = soft.einf + (soft.e0 - soft.einf) * soft.w**2 / (
        soft.w**2 - w**2 - 1j * damp * w)
    total = 0.0
    for q, qw in zip(Q, QW):
        g = green(q, eps, stack)
        im = im_chi(q, w, gas)
        if static:
            chi = chi_average(q, 0.0, gas).real
        else:
            chi = chi_average(q, w, gas).real + 1j * im
        f = -g.imag * im / np.abs(1 + g * chi) ** 2 / np.sinh(w / (2 * gas.T)) ** 2
        total += qw * q**3 * f.sum() * step
    return total / (8 * pi**2 * gas.n * MASS * gas.T)


def energy_average(spectrum, gas):
    """Average of 1/tau and average of tau for elastic scattering."""
    e, ew = gauss(0, max(gas.mu, 0) + 25 * gas.T, 80)
    th, tw = gauss(0, pi, 48)
    q = 2 * np.sqrt(2 * MASS * e)[:, None] * np.sin(th / 2)
    inv = MASS / pi * (spectrum(q) * (1 - np.cos(th)) * tw).sum(1)
    weight = ew * e / (4 * gas.T * np.cosh((e - gas.mu) / (2 * gas.T)) ** 2)
    return (weight * inv).sum() / weight.sum(), (weight / inv).sum() / weight.sum()


def spread(x):
    return 100 * (np.sqrt(np.max(x) / np.min(x)) - 1)


def middle(x):
    return np.sqrt(np.max(x) * np.min(x))


ref = make_gas(5e12 * CM2, 300 * KELVIN)

# Layer electrostatics from boundary conditions, and dipoles by depth quadrature
for q in (0.005, 0.02, 0.06):
    E, H = np.exp(q * stack.t), np.exp(q * (stack.t + stack.L))
    src = 2 * pi / (ES * q) * np.exp(-q * stack.z0)
    eps = soft.e0
    mat = np.array([[1, -1, -1, 0, 0], [ES, -EOX, EOX, 0, 0],
                    [0, E, 1 / E, -E, -1 / E],
                    [0, EOX * E, -EOX / E, -eps * E, eps / E],
                    [0, 0, 0, H, 1 / H]])
    r, a, b, c, d = np.linalg.solve(mat, [-src, ES * src, 0, 0, 0])
    self_pot = 2 * pi / (ES * q) + r * np.exp(-q * stack.z0)
    assert np.isclose(self_pot, green(q, eps, stack), rtol=1e-8)
    assert np.isclose(c * E + d / E, edge_potential(q, eps, stack), rtol=1e-8)
    z, zw = gauss(stack.t, stack.t + stack.L, 50)
    phi = c * np.exp(q * z) + d * np.exp(-q * z)
    slope = q * (c * np.exp(q * z) - d * np.exp(-q * z))
    resp = chi_average(q, 0.0, ref).real
    dip = (zw * (q**2 * phi**2 + slope**2)).sum() / 3 / (1 + self_pot * resp) ** 2
    _, dip_formula, weight, omega = spectra(q, ref)
    assert np.isclose(dip, dip_formula, rtol=1e-7)
    predicted = 3 * ref.T * (soft.e0 - soft.einf) / (4 * pi) * (omega / soft.w) ** 2
    assert np.isclose(ref.T * weight / dip, predicted, rtol=1e-7)
    diff = green(q, soft.einf, stack) - green(q, soft.e0, stack)
    overlap = ((soft.e0 - soft.einf) * q / np.tanh(q * stack.L) / (4 * pi)
               * edge_potential(q, soft.einf, stack) * edge_potential(q, soft.e0, stack))
    assert np.isclose(diff, overlap, rtol=1e-7)
    eps_mode = soft.einf + (soft.e0 - soft.einf) * soft.w**2 / (soft.w**2 - omega**2)
    assert abs(1 + resp * green(q, eps_mode, stack)) < 1e-7

# Electron response: dispersion integral and two routes to the imaginary part
w, ww = gauss(0, 0.05, 600)
kk = 2 / pi * (ww * im_chi(0.02, w, ref) / w).sum()
assert np.isclose(kk, chi_average(0.02, 0.0, ref).real, rtol=5e-3)
assert np.isclose(chi_average(0.03, 0.003, ref).imag, im_chi(0.03, 0.003, ref), rtol=0.02)

# Static force balance against direct energy and angle averages
charge, dipole, weight, omega = spectra(Q, ref)
direct, _ = energy_average(lambda q: spectra(q, ref)[0], ref)
assert np.isclose(direct, static_rate(charge, ref), rtol=5e-3)

# Golden-rule momentum loss of an explicitly drifted gas
w0 = 18 * MEV
e, ew = gauss(0, np.sqrt(max(ref.mu, 0) + 25 * ref.T), 60)
ew, e = 2 * e * ew, e**2
ang = np.arange(128) * 2 * pi / 128
k1 = np.sqrt(2 * MASS * e)[:, None, None]
k2 = np.sqrt(2 * MASS * (e + w0))[:, None, None]
a1, a2 = ang[None, :, None], ang[None, None, :]
qq = np.sqrt(k1**2 + k2**2 - 2 * k1 * k2 * np.cos(a1 - a2))
bose = 1 / np.expm1(w0 / ref.T)


def force(v):
    def occ(k, a):
        en = (k**2 - 2 * k * MASS * v * np.cos(a) + (MASS * v) ** 2) / (2 * MASS)
        return 1 / (np.exp((en - ref.mu) / ref.T) + 1)
    f1, f2 = occ(k1, a1), occ(k2, a2)
    net = bose * f1 * (1 - f2) - (bose + 1) * f2 * (1 - f1)
    f = np.exp(-80 * qq) / qq * (k2 * np.cos(a2) - k1 * np.cos(a1)) * net
    return (DEG * MASS**2 / (2 * pi) ** 3 * (2 * pi / 128) ** 2
            * (ew * f.sum((1, 2))).sum())


v = 1e-3 * np.sqrt(ref.T / MASS)
drift = -(force(v) - force(-v)) / (2 * v * ref.n * MASS)
assert np.isclose(drift, sharp_rate(np.exp(-80 * Q) / Q, w0 + 0 * Q, ref), rtol=5e-3)

# Slow-mode limit, sharp-mode limit and frequency-grid convergence
slow = Mode(soft.e0, soft.einf, 0.05 * MEV)
assert np.isclose(phonon_static_screen(ref, mode=slow),
                  static_rate(ref.T * weight, ref), rtol=0.01)
# A finite linewidth moves a small part of the weight to other frequencies
assert np.isclose(phonon_dynamic(ref, 0.2 * MEV, 0.05 * MEV, True),
                  phonon_static_screen(ref), rtol=0.03)
assert np.isclose(phonon_dynamic(ref), phonon_dynamic(ref, step=0.1 * MEV), rtol=0.02)

# Worked example
dens = np.array([2, 3, 5, 7, 10]) * 1e12


def evaluate(n, temp):
    gas = make_gas(n * CM2, temp * KELVIN)
    ch, di, _, _ = spectra(Q, gas)
    return (phonon_dynamic(gas), phonon_static_screen(gas),
            static_rate(ch, gas), static_rate(di, gas))


room = np.array([evaluate(n, 300) for n in dens])
cold = np.array([evaluate(n, 100) for n in dens])
need_c, need_d = room[:, 0] / room[:, 2], room[:, 0] / room[:, 3]
cold_c, cold_d = cold[:, 0] / cold[:, 2], cold[:, 0] / cold[:, 3]
NC, ND = middle(need_c), middle(need_d)


def mobility(rate):
    return MOB / (MASS * rate)


print(f"Rough inputs: SiO2 {stack.t/NM:.1f} nm, HfO2 {stack.L/NM:.1f} nm, "
      f"electron depth {stack.z0/NM:.1f} nm")
print(f"eps Si {ES}, SiO2 {EOX}, HfO2 static {soft.e0}, above soft mode {soft.einf}")
print(f"TO energy {soft.w/MEV:.1f} meV, damping {DAMP/MEV:.1f} meV; "
      f"mass {MASS} m_e, spin-valley factor {DEG}")
for qnm in (0.2, 0.5, 1.0):
    print(f"Screened mode at q={qnm:.1f} nm^-1, n=5e12 cm^-2, 300 K: "
          f"{spectra(qnm/NM, ref)[3]/MEV:.2f} meV")
print("300 K added mobility, cm2/Vs: phonon dynamic / phonon static-screen / "
      "charge fit / dipole fit")
for n, r in zip(dens, room):
    print(f" n={n:.0e} cm^-2: {mobility(r[0]):.1f} / {mobility(r[1]):.1f} / "
          f"{mobility(NC*r[2]):.1f} / {mobility(ND*r[3]):.1f}")
print(f"Fitted sheet charge {NC/CM2:.3e} cm^-2; dipole strength {ND*NM:.4f} e^2/nm")
pair = 0.3
print(f"Pair concentration for {pair:.1f} nm separation: {ND*NM/pair**2*1e21:.2e} cm^-3")
print(f"Best worst-case factor error, 2-10e12: charge {spread(need_c):.1f} %, "
      f"dipole {spread(need_d):.1f} %")
print(f"Same, 5-10e12 only: charge {spread(need_c[2:]):.1f} %, "
      f"dipole {spread(need_d[2:]):.1f} %")
slopes = [-np.log(room[-1, i] / room[0, i]) / np.log(dens[-1] / dens[0]) for i in (0, 2, 3)]
print("End-to-end d ln(mu)/d ln(n), phonon/charge/dipole: "
      + " / ".join(f"{x:.3f}" for x in slopes))
for j in (0, -1):
    gas = make_gas(dens[j] * CM2, 300 * KELVIN)
    wt = QW * Q**3 * spectra(Q, gas)[0] * chi_slope(Q, gas)
    print(f"Charge-rate mean q at n={dens[j]:.0e} cm^-2: "
          f"{(wt*Q).sum()/wt.sum()*NM:.3f} nm^-1")
base = 400.0
tot_ph = 1 / (1 / base + 1 / mobility(room[:, 0]))
for name, rate in (("charge", NC * room[:, 2]), ("dipole", ND * room[:, 3])):
    tot = 1 / (1 / base + 1 / mobility(rate))
    print(f"With {base:.0f} cm2/Vs background, largest total-mobility difference, "
          f"{name}: {100*np.max(abs(tot/tot_ph-1)):.1f} %")
print("n=5e12 cm^-2: phonon / fixed charge / fixed dipole mobility, cm2/Vs; needed charge")
for temp in (100, 200, 300, 400):
    r = cold[2] if temp == 100 else room[2] if temp == 300 else evaluate(5e12, temp)
    print(f" {temp} K: {mobility(r[0]):.1f} / {mobility(NC*r[2]):.1f} / "
          f"{mobility(ND*r[3]):.1f}; {r[0]/r[2]/CM2:.3e} cm^-2")
print(f"100 K refit errors: charge {spread(cold_c):.1f} %, dipole {spread(cold_d):.1f} %")
print(f"Refit strength 100 K/300 K: charge {middle(cold_c)/NC:.3f}, "
      f"dipole {middle(cold_d)/ND:.3f}")
assert np.all(cold_c / need_c < 0.5) and np.all(cold_d / need_d < 0.5)


def static_screen_spread(stacks):
    out = []
    for n, s in zip(dens, stacks):
        gas = make_gas(n * CM2, 300 * KELVIN)
        out.append(phonon_static_screen(gas, s) / static_rate(spectra(Q, gas, s)[0], gas))
    return spread(out)


for tnm in (0.5, 1.0, 3.0):
    val = static_screen_spread([stack._replace(t=tnm * NM)] * len(dens))
    print(f"Charge error at 300 K, static screening, SiO2 {tnm:.1f} nm: {val:.1f} %")

# Sizes of omitted effects
depth = 3 / (48 * pi * MZ * (NDEP + 11 * dens * CM2 / 32) / ES) ** (1 / 3)
moving = static_screen_spread([stack._replace(z0=z) for z in depth])
print(f"Variational depth {depth[0]/NM:.2f} to {depth[-1]/NM:.2f} nm "
      f"(depletion {NDEP/CM2:.0e} cm^-2); thin-sheet charge error, static screening: {moving:.1f} %")
zeros = -ai_zeros(8)[0]
for n in (dens[0], dens[-1]):
    ns = n * CM2
    F = 4 * pi * (NDEP + ns / 2) / ES
    levels = np.r_[(F**2 / (2 * MZ)) ** (1/3) * zeros,
                   (F**2 / (2 * MASS)) ** (1/3) * zeros]
    dos = np.r_[np.full(8, 4 * MASS), np.full(8, 8 * np.sqrt(MASS * MZ))] / (2 * pi)

    def occupation(mu):
        return dos * ref.T * np.logaddexp(0, (mu - levels) / ref.T)
    mu = brentq(lambda x: occupation(x).sum() - ns, -1, 1)
    print(f"Lowest-subband share, triangular well, 300 K, n={n:.0e} cm^-2: "
          f"{100*occupation(mu)[0]/ns:.1f} %")
    gas = make_gas(ns, 300 * KELVIN)
    factors = []
    for fun in (lambda q: spectra(q, gas)[0], lambda q: gas.T * spectra(q, gas)[2]):
        inv, tau = energy_average(fun, gas)
        factors.append(inv * tau)
    assert min(factors) >= 1
    print(f" Elastic exact/force-balance mobility: charge {factors[0]:.3f}, "
          f"classical phonon {factors[1]:.3f}")
    print(f" Fermi energy at zero T / kT(300 K): {2*pi*ns/(DEG*MASS)/ref.T:.2f}")
print(f"Damped dynamic/sharp static-screen phonon rate, 300 K: {np.min(room[:,0]/room[:,1]):.3f} "
      f"to {np.max(room[:,0]/room[:,1]):.3f}")
print(f"Omitted {hard.w/MEV:.0f} meV HfO2 mode / soft-mode rate, static screening, 5e12 cm^-2, 300 K: "
      f"{phonon_static_screen(ref, mode=hard)/phonon_static_screen(ref):.3f}")
print(f"SiO2 field at 1e13 cm^-2: {4*pi*(NDEP+1e13*CM2)/EOX*FIELD:.2f} MV/cm")
barriers = ((3.1, 0.5, stack.t), (1.5, 0.2, stack.L))
action = sum(2 * np.sqrt(2 * m * u * 1000 * MEV) * length for u, m, length in barriers)
print(f"Flat-barrier WKB transmission (3.1 eV, 0.5 m_e; 1.5 eV, 0.2 m_e): "
      f"{np.exp(-action):.1e}")
print("done: every assertion held")
```

Output:

```
Rough inputs: SiO2 1.0 nm, HfO2 3.0 nm, electron depth 1.6 nm
eps Si 11.7, SiO2 3.9, HfO2 static 22.0, above soft mode 6.5
TO energy 12.0 meV, damping 1.0 meV; mass 0.19 m_e, spin-valley factor 4
Screened mode at q=0.2 nm^-1, n=5e12 cm^-2, 300 K: 17.77 meV
Screened mode at q=0.5 nm^-1, n=5e12 cm^-2, 300 K: 18.18 meV
Screened mode at q=1.0 nm^-1, n=5e12 cm^-2, 300 K: 18.65 meV
300 K added mobility, cm2/Vs: phonon dynamic / phonon static-screen / charge fit / dipole fit
 n=2e+12 cm^-2: 17195.8 / 16926.5 / 15218.9 / 16483.3
 n=3e+12 cm^-2: 26243.6 / 25836.2 / 24795.5 / 25849.9
 n=5e+12 cm^-2: 48174.2 / 47179.3 / 49315.4 / 48831.3
 n=7e+12 cm^-2: 75288.5 / 73325.3 / 81042.0 / 77493.8
 n=1e+13 cm^-2: 126442.3 / 122585.0 / 142866.7 / 131907.4
Fitted sheet charge 2.529e+12 cm^-2; dipole strength 0.1377 e^2/nm
Pair concentration for 0.3 nm separation: 1.53e+21 cm^-3
Best worst-case factor error, 2-10e12: charge 13.0 %, dipole 4.3 %
Same, 5-10e12 only: charge 5.1 %, dipole 1.4 %
End-to-end d ln(mu)/d ln(n), phonon/charge/dipole: 1.240 / 1.391 / 1.292
Charge-rate mean q at n=2e+12 cm^-2: 0.412 nm^-1
Charge-rate mean q at n=1e+13 cm^-2: 0.524 nm^-1
With 400 cm2/Vs background, largest total-mobility difference, charge: 0.3 %
With 400 cm2/Vs background, largest total-mobility difference, dipole: 0.1 %
n=5e12 cm^-2: phonon / fixed charge / fixed dipole mobility, cm2/Vs; needed charge
 100 K: 193349.4 / 50871.6 / 48890.6; 6.654e+11 cm^-2
 200 K: 74273.7 / 49185.0 / 48038.5; 1.675e+12 cm^-2
 300 K: 48174.2 / 49315.4 / 48831.3; 2.589e+12 cm^-2
 400 K: 36714.0 / 50183.5 / 50272.4; 3.457e+12 cm^-2
100 K refit errors: charge 15.3 %, dipole 4.1 %
Refit strength 100 K/300 K: charge 0.252, dipole 0.247
Charge error at 300 K, static screening, SiO2 0.5 nm: 14.6 %
Charge error at 300 K, static screening, SiO2 1.0 nm: 13.9 %
Charge error at 300 K, static screening, SiO2 3.0 nm: 13.5 %
Variational depth 1.93 to 1.40 nm (depletion 1e+12 cm^-2); thin-sheet charge error, static screening: 18.6 %
Lowest-subband share, triangular well, 300 K, n=2e+12 cm^-2: 57.5 %
 Elastic exact/force-balance mobility: charge 2.952, classical phonon 2.495
 Fermi energy at zero T / kT(300 K): 0.49
Lowest-subband share, triangular well, 300 K, n=1e+13 cm^-2: 83.9 %
 Elastic exact/force-balance mobility: charge 1.900, classical phonon 1.754
 Fermi energy at zero T / kT(300 K): 2.44
Damped dynamic/sharp static-screen phonon rate, 300 K: 0.969 to 0.984
Omitted 48 meV HfO2 mode / soft-mode rate, static screening, 5e12 cm^-2, 300 K: 0.154
SiO2 field at 1e13 cm^-2: 5.10 MV/cm
Flat-barrier WKB transmission (3.1 eV, 0.5 m_e; 1.5 eV, 0.2 m_e): 1.4e-13
done: every assertion held
```
